# The Percus–Yevick closure

## Definitions and statement of the result

Consider a classical one-component fluid in three dimensions, at temperature $T$ and chemical potential $\mu$. Write $\beta=1/k_BT$ and $z=e^{\beta\mu}/\Lambda^3$, where $\Lambda$ is the thermal wavelength. The energy of $N$ particles is a sum of spherically symmetric pair terms, $U_N=\sum_{i<j}v(r_{ij})$. We take the potential to be stable, meaning that $U_N/N$ has a lower bound independent of $N$ and of the configuration. We also take the Mayer function

$$f(r)=e^{-\beta v(r)}-1$$

to be absolutely integrable. Without an external field the fluid is assumed to form one homogeneous, isotropic phase of number density $\rho$, and the thermodynamic limit is understood.

The pair density is $\rho^2g(r)$, and the total correlation function is $h=g-1$. The cavity function $y$ is obtained by removing the Boltzmann factor of the chosen pair from the configurational integral for $g$, so that

$$g=e^{-\beta v}y=(1+f)\,y .$$

A star denotes convolution, $(a*b)(r)=\int a(|\mathbf r-\mathbf r'|)\,b(r')\,d\mathbf r'$. The direct correlation function $c$ is defined by the Ornstein–Zernike equation

$$h=c+\rho\,c*h . \tag{1}$$

In Fourier space this reads $\hat c=\hat h/(1+\rho\hat h)$. We assume that the structure factor $1+\rho\hat h(k)$ is finite and positive at every wave number, so that $h$ determines $c$ uniquely. The indirect correlation function is

$$\gamma=h-c=\rho\,c*h . \tag{2}$$

Equation (1) connects two unknown functions, and a closure supplies a second relation between them. The Percus–Yevick closure is

$$y(r)=g(r)\,e^{\beta v(r)}=1+\gamma(r). \tag{3}$$

Since $c=g-1-\gamma$ by definition, (3) is equivalent to $c=g-y$, that is,

$$c(r)=f(r)\,y(r)=\left[1-e^{\beta v(r)}\right]g(r). \tag{4}$$

The forms containing $e^{\beta v}$ apply where $v$ is finite. Because $f=0$ wherever $v=0$, the Percus–Yevick $c(r)$ vanishes wherever the potential does.

To keep track of what the closure omits, define $d=y-1-\gamma$. Without any approximation,

$$y=1+\gamma+d,\qquad c=fy+d , \tag{5}$$

and the closure is the statement $d=0$.

## First derivation: linear functional expansion

### The functional to be expanded

Place the fluid in an external potential $\phi(\mathbf r)$, and let $\rho^{(1)}(\mathbf r)$ be its one-body density. By the variational theorem of density functional theory, at fixed $T$ and $\mu$ the equilibrium density minimises

$$\Omega=k_BT\int\rho^{(1)}\left[\ln\left(\Lambda^3\rho^{(1)}\right)-1\right]d\mathbf r+F_{\rm ex}[\rho^{(1)}]+\int\rho^{(1)}(\phi-\mu)\,d\mathbf r ,$$

where the excess free energy $F_{\rm ex}$ is a functional of the density that does not depend explicitly on $\phi$. Define its derivatives by

$$c^{(n)}(\mathbf r_1,\dots,\mathbf r_n)=-\beta\,\frac{\delta^nF_{\rm ex}}{\delta\rho^{(1)}(\mathbf r_1)\cdots\delta\rho^{(1)}(\mathbf r_n)} .$$

Setting the first variation of $\Omega$ to zero gives

$$-\beta\phi(\mathbf r)=\ln\frac{\rho^{(1)}(\mathbf r)}{z}-c^{(1)}(\mathbf r). \tag{6}$$

Exponentiating, we obtain the quantity to be expanded:

$$A(\mathbf r)\equiv\rho^{(1)}(\mathbf r)\,e^{\beta\phi(\mathbf r)}=z\,e^{c^{(1)}(\mathbf r)} . \tag{7}$$

The last form shows that $A$ is a functional of the density, with no explicit factor of $e^{\beta\phi}$ left in it. In the uniform fluid $\phi=0$ and $A=\rho$. Differentiating (7) gives

$$\frac{\delta A(\mathbf r)}{\delta\rho^{(1)}(\mathbf r')}=A(\mathbf r)\,c^{(2)}(\mathbf r,\mathbf r'). \tag{8}$$

### Identification of the kernel

In the grand canonical ensemble, the derivative of the density with respect to $-\beta\phi$ is the covariance of the microscopic density. In the uniform fluid it is

$$\frac{\delta\rho^{(1)}(\mathbf r)}{\delta[-\beta\phi(\mathbf r')]}=\rho\,\delta(\mathbf r-\mathbf r')+\rho^2h(|\mathbf r-\mathbf r'|).$$

The inverse derivative follows from (6):

$$\frac{\delta[-\beta\phi(\mathbf r)]}{\delta\rho^{(1)}(\mathbf r')}=\frac{\delta(\mathbf r-\mathbf r')}{\rho}-c^{(2)}(|\mathbf r-\mathbf r'|).$$

By the chain rule, the convolution of these two kernels is a delta function. Multiplying them out and cancelling that delta function leaves

$$\rho h-\rho\,c^{(2)}-\rho^2c^{(2)}*h=0 .$$

This is (1) with $c^{(2)}$ in place of $c$. Its solution is unique, so $c^{(2)}=c$ in the uniform fluid, and there the derivative (8) equals $\rho\,c(|\mathbf r-\mathbf r'|)$.

### The field of a fixed particle

Now choose $\phi(\mathbf r)=v(r)$, the field of one particle of the same species held at the origin. Because the interactions are pairwise additive, the energy of $N$ particles in this field is $U_{N+1}(\mathbf 0,\mathbf r_1,\dots,\mathbf r_N)$. Let $\Xi$ be the grand partition function without the field and $\Xi_v$ the one with it. Then

$$\Xi_v=\sum_{N\ge0}\frac{z^N}{N!}\int e^{-\beta U_{N+1}(\mathbf 0,\mathbf r_1,\dots,\mathbf r_N)}\,d\mathbf r_1\cdots d\mathbf r_N=\frac{\Xi\rho}{z},$$

since the sum, multiplied by $z/\Xi$, is the definition of the unperturbed density at the origin. The density in the field obeys

$$\Xi_v\,\rho^{(1)}(\mathbf r)=\sum_{N\ge1}\frac{z^N}{(N-1)!}\int e^{-\beta U_{N+1}(\mathbf 0,\mathbf r,\mathbf r_2,\dots,\mathbf r_N)}\,d\mathbf r_2\cdots d\mathbf r_N=\frac{\Xi\rho^2g(r)}{z},$$

since this sum, multiplied by $z/\Xi$, is the definition of the unperturbed pair density. Dividing the second relation by the first gives the test-particle identity $\rho^{(1)}(\mathbf r)=\rho g(r)$. For this field, therefore,

$$\Delta\rho(\mathbf r)\equiv\rho^{(1)}(\mathbf r)-\rho=\rho\,h(r),\qquad A(\mathbf r)=\rho\,g(r)\,e^{\beta v(r)}=\rho\,y(r). \tag{9}$$

### Linearisation

The approximation of this route is to keep the functional Taylor series of $A$ about the uniform fluid through first order in $\Delta\rho$:

$$A(\mathbf r)\simeq\rho+\rho\int c(|\mathbf r-\mathbf r'|)\,\Delta\rho(\mathbf r')\,d\mathbf r' .$$

Inserting (9) and dividing by $\rho$ gives $y\simeq1+\rho\,c*h$. By (2) the convolution term is $\gamma$, so $y\simeq1+\gamma$. This is the closure (3), and (4) follows from it.

The omitted term can be written as a Taylor remainder. Join the uniform fluid to the test-particle profile by the densities $\rho_\lambda=\rho+\lambda\Delta\rho$, with $0\le\lambda\le1$, and let a subscript $\lambda$ denote evaluation at $\rho_\lambda$. Differentiating (7) twice along this path gives

$$\frac{\partial^2A_\lambda(\mathbf r)}{\partial\lambda^2}=A_\lambda(\mathbf r)\left\{\left[\int c^{(2)}_\lambda(\mathbf r,\mathbf r')\,\Delta\rho(\mathbf r')\,d\mathbf r'\right]^2+\iint c^{(3)}_\lambda(\mathbf r,\mathbf r',\mathbf r'')\,\Delta\rho(\mathbf r')\,\Delta\rho(\mathbf r'')\,d\mathbf r'd\mathbf r''\right\}. \tag{10}$$

Taylor's theorem with the integral form of the remainder then yields

$$d(r)=\frac1\rho\int_0^1(1-\lambda)\,\frac{\partial^2A_\lambda(\mathbf r)}{\partial\lambda^2}\,d\lambda . \tag{11}$$

## Second derivation: partial summation of the cluster series

### The graphs

This route works in the uniform fluid and starts from the factorisation $e^{-\beta U_N}=\prod_{i<j}(1+f_{ij})$, where $f_{ij}=f(r_{ij})$. Each term of the expanded product is represented by a graph, in which particles are points and each factor $f_{ij}$ is a bond between points $i$ and $j$.

For a pair function, two root points, 1 and 2, are held at separation $r$. The remaining $n$ points, called field points, carry labels and are integrated over all space. The value of a graph is the integral of the product of its bonds, multiplied by $\rho^n/n!$. Call a connected graph *admissible* if each of its field points lies on a path of bonds from 1 to 2 that visits no point twice.

We use Mayer's theorem for the pair function, valid at densities where the series converges: $y-1$ is the sum of all admissible graphs that have at least one field point and no bond between the roots. It follows that

$$h=(1+f)\,y-1=f+(y-1)+f\,(y-1)$$

is the sum of all admissible graphs, with or without the root bond $f_{12}$.

A *node* is a field point through which every path from 1 to 2 passes. The graphs of $y-1$ fall into three classes:

- **Series graphs** have at least one node. Their sum is $S(r)$.
- **Parallel graphs** have field points that separate into two or more groups with no bond between different groups. Their sum is $P(r)$.
- **Bridge graphs** are all the others. Their sum is $B(r)$.

In a parallel graph each group provides its own path from 1 to 2, so no field point lies on all paths. The classes are therefore disjoint, and

$$y=1+S+P+B . \tag{12}$$

A graph containing the root bond has no node, because that bond is a path that avoids every field point. The graphs of $h$ that contain it sum to $fy$. Hence the sum $C$ of all node-free graphs of $h$ satisfies

$$h=C+S,\qquad C=fy+P+B . \tag{13}$$

### Summing the series graphs

Every path from 1 to 2 meets the nodes of a series graph in the same order. Cut the graph at the first node. The piece between root 1 and this node is an admissible graph without nodes, hence a graph of $C$. The piece between the node and root 2 is an arbitrary admissible graph, hence a graph of $h$. Conversely, joining any graph of $C$ to any graph of $h$ produces a series graph whose first node is the junction.

The weights factorise as well. Suppose that the whole graph has $n$ field points, of which $k$ lie inside the first piece. The label of the node can be chosen in $n$ ways and the labels of the first piece in $\binom{n-1}{k}$ ways, so the total weight is

$$\frac{\rho^n}{n!}\;n\binom{n-1}{k}=\rho\;\frac{\rho^k}{k!}\;\frac{\rho^{\,n-1-k}}{(n-1-k)!}.$$

This is $\rho$ times the product of the weights of the two pieces. Integration over the position of the node is a convolution, and summation over both pieces gives

$$S=\rho\,C*h . \tag{14}$$

Together with $h=C+S$, this is equation (1). Uniqueness then identifies $C=c$ and $S=\gamma$. Comparing (12) with (5), we find

$$d=P+B . \tag{15}$$

### Selection of graphs

The approximation of this route is a rule for choosing graphs. Start from the single bond and allow two operations: joining retained graphs end to end, and adding the root bond to a retained series graph. Keep every graph that can be built in this way, and discard the rest.

Neither operation produces a parallel or a bridge graph. Let $S$, $C$ and $h$ now denote sums over retained graphs. A retained node-free graph is either the single bond or a series graph with the root bond added, so

$$C=f\,(1+S).$$

Cutting a retained series graph at its first node leaves two retained graphs, so (14) still holds. The retained sums therefore obey (1), with $c=C$ and $\gamma=S$. Finally,

$$g=1+C+S=(1+f)(1+S),$$

which gives $y=1+\gamma$ and $c=fy$. These are (3) and (4).

### The first two orders

Write $\gamma=\sum_{n\ge1}\rho^n\gamma_n$, and expand $c$ and $h$ likewise, starting from $c_0=h_0=f$. For $n\ge1$ the closure and (2) give the recursion

$$\gamma_n=\sum_{k=0}^{n-1}c_k*h_{n-1-k},\qquad c_n=f\gamma_n,\qquad h_n=(1+f)\,\gamma_n .$$

Each order is fixed by the lower ones, so the solution is unique as a power series. Its first terms are

$$\gamma_1=f*f,\qquad \gamma_2=f*f*f+2\,f*\left[f\,(f*f)\right]. \tag{16}$$

In the full series for $y$, the single graph with one field point is the chain 1–3–2. Its value is $\rho\,f*f$, in agreement with (16).

With two field points there are eight labelled graphs, each of weight $\rho^2/2$. Two are the chains 1–3–4–2 and 1–4–3–2. Four contain the bond 34 and three of the four bonds 13, 14, 23, 24. These six are series graphs and add up to $\rho^2\gamma_2$.

The seventh graph has the four bonds 13, 14, 23, 24 and is parallel. The eighth has the bond 34 as well and is a bridge graph. Since $1+f_{34}=e^{-\beta v(r_{34})}$, their sum gives

$$d(r)=\frac{\rho^2}{2}\iint f_{13}f_{23}f_{14}f_{24}\,e^{-\beta v(r_{34})}\,d\mathbf r_3\,d\mathbf r_4+O(\rho^3). \tag{17}$$

The two discarded integrands thus cancel wherever the Boltzmann factor of the field points vanishes.

For hard spheres of diameter $a$, this cancellation can be followed explicitly. The product $f_{13}f_{23}$ is nonzero when both $r_{13}$ and $r_{23}$ are less than $a$. The squared distance of point 3 from the midpoint of the roots is then

$$\tfrac12\left(r_{13}^2+r_{23}^2\right)-\tfrac14r^2<a^2-\tfrac14r^2 .$$

The same bound holds for point 4, so $r_{34}<\sqrt{4a^2-r^2}$. For $r\ge\sqrt3\,a$ this forces $r_{34}<a$, and the integral in (17) vanishes. In the interval $\sqrt3\,a<r<2a$ the parallel graph is positive and the bridge graph cancels it.

## What each route assumes

Both routes use classical statistics, a stable pair potential with integrable $f$, and a single uniform phase with a finite, positive structure factor. Their further premises differ.

### The functional route

1. **Pair additivity** enters through the test-particle identity. It allows the fixed particle to be replaced by the one-body field $v(r)$.
2. **Smoothness** of $F_{\rm ex}$ is required. The linear term needs two functional derivatives at the uniform state, and the remainder (11) needs three continuous derivatives along the whole path $\rho_\lambda$. No expansion in powers of $\rho$ is made.
3. **The remainder (11) is set to zero.** This is a premise about the curvature of $A$ along the path. It does not follow from a small relative change of density, because $\Delta\rho=-\rho$ wherever $g=0$.
4. **The functional to be linearised is $A$.** The same steps applied to $\ln A$ give $\ln y=\gamma$, or $y=1+\gamma+\gamma^2/2+\cdots$, which differs from (3). The choice of $A$ is therefore part of the approximation.

### The cluster route

1. **Pair additivity** enters through the factorisation of the Boltzmann factor into bonds.
2. **Convergence** of the density series is required, in a form that allows its graphs to be regrouped. Using (3) at densities beyond that range is an additional premise.
3. **Parallel and bridge graphs are discarded together.** The premise concerns their sum $P+B$, and the hard-sphere example shows that, at order $\rho^2$, the sum can vanish where neither part does.
4. **The rule applies at every stage.** The pieces from which series graphs are built are themselves truncated. By (17), $c$ and $h$ first change at order $\rho^2$, so by (2) the retained $\gamma$ can differ from the full one from order $\rho^3$ onward.

### Agreement of the omitted terms

Equations (11) and (15) represent the same function $d$, and their leading terms can be compared directly. The virial expansion of the excess free energy begins

$$-\beta F_{\rm ex}=\frac12\iint f_{12}\prod_{i=1}^2\rho^{(1)}(\mathbf r_i)\,d\mathbf r_i+\frac16\iiint f_{12}f_{13}f_{23}\prod_{i=1}^3\rho^{(1)}(\mathbf r_i)\,d\mathbf r_i+\cdots .$$

At lowest order, therefore, $c^{(2)}_\lambda=f$ and $c^{(3)}_\lambda$ is a triangle of three Mayer functions, while $\Delta\rho=\rho f$ and $A_\lambda=\rho$. Call the fixed particle 1 and the point of observation 2. Since $\int_0^1(1-\lambda)\,d\lambda=1/2$, equations (10) and (11) give

$$d=\frac{\rho^2}{2}\left[(f*f)^2+\iint f_{23}f_{24}f_{34}\,f_{13}f_{14}\,d\mathbf r_3\,d\mathbf r_4\right]+O(\rho^3).$$

This is (17). At this order the squared term in (10) is the parallel graph, and the term in $c^{(3)}$ is the bridge graph.

Both routes thus reproduce $g$ and $c$ through first order in $\rho$. Through the compressibility relation $\beta\,\partial p/\partial\rho=1-\rho\,\hat c(0)$, where $p$ is the pressure, the closure consequently reproduces the second and third virial coefficients.

## A Lennard-Jones model of nitrogen

Take nitrogen process gas at 300 K and a density of 2 nm⁻³, treated as a single supercritical phase of spherical particles with

$$v(r)=4\varepsilon\left[\left(\frac{\sigma}{r}\right)^{12}-\left(\frac{\sigma}{r}\right)^{6}\right].$$

The assumed parameters are $\varepsilon/k_B$ = 95 K and $\sigma$ = 0.37 nm, and the results below belong to this model. The reduced temperature is $T^*=k_BT/\varepsilon$ = 3.16, and the reduced density is $\rho\sigma^3$ = 0.101.

Through first order in density, the closure gives

$$g=(1+f)(1+\rho\gamma_1),\qquad c=f\,(1+\rho\gamma_1). \tag{18}$$

To evaluate $\gamma_1=f*f$, use the distances $s$ and $t$ of the field point from the two roots. The volume element is $(2\pi/r)\,s\,t\,ds\,dt$, with $|r-s|\le t\le r+s$. The integrand is symmetric in $s$ and $t$, so we may restrict it to $t\le s$ and double the result:

$$\gamma_1(r)=\frac{4\pi}{r}\int_{r/2}^\infty ds\,s\,f(s)\int_{|r-s|}^{s}dt\,t\,f(t),\qquad \gamma_1(0)=4\pi\int_0^\infty s^2f(s)^2\,ds .$$

Numerical integration gives the following values of the first-order expressions (18).

| $r/\sigma$ | $f$ | $\rho\gamma_1$ | $g$ | $c$ |
|---|---|---|---|---|
| 0 | −1 | 0.402 | 0 | -1.402 |
| 0.9 | -0.878 | 0.061 | 0.130 | -0.931 |
| 1 | 0 | 0.038 | 1.038 | 0 |
| $2^{1/6}$ | 0.373 | 0.014 | 1.392 | 0.378 |
| 3/2 | 0.107 | -0.028 | 1.076 | 0.104 |
| 2 | 0.020 | -0.014 | 1.005 | 0.019 |

At the origin $f=-1$, so the closure reduces to $c=-(1+\gamma)$. The integrand of (17) there is $f_{13}^2f_{14}^2\,e^{-\beta v(r_{34})}$, which is positive almost everywhere. The closure therefore underestimates the coefficient of $\rho^2$ in $y(0)$ for this model.

At $r=\sigma$ the potential passes through zero, and the closure gives $c(\sigma)=0$ at every density. The pair correlation at this distance is then wholly indirect, with $h(\sigma)=\gamma(\sigma)$ equal to 0.038 at first order. Without the closure, (5) gives $c(\sigma)=d(\sigma)$, so the direct correlation function at the zero of the potential equals the omitted term.

At large separation $f\to-\beta v$, and $y\to1$ provided that $\gamma$ decays to zero. Equation (4) then gives the tail

$$c(r)\simeq-\beta v(r)\simeq\frac{4}{T^*}\left(\frac{\sigma}{r}\right)^6 ,$$

whose amplitude $4/T^*$ = 1.27 is independent of the density.